# Feynman–Hibbs effective potential and the quantum second virial coefficient

In the quantum partition function a particle appears as a closed path, which has a finite spread around its mean position. Averaging the pair potential over this spread gives an effective potential that can be put into the classical partition function. This page derives that potential, shows that it yields the free energy and the second virial coefficient through order $\hbar^2$, and evaluates the coefficient for a model of N$_2$ at 100 K.

## Premises and conventions

1. **Particles.** The system consists of $N$ identical, structureless, nonrelativistic particles of mass $m$. They interact through a central pair potential $u(r)$ that does not depend on temperature:
$$H=\sum_{\alpha}\frac{\mathbf p_\alpha^2}{2m}+U,\qquad U=\sum_{\alpha<\nu}u(r_{\alpha\nu}).$$
The box of volume $V$ is periodic and is taken to be infinitely large, so there are no walls and no paths that wind around it.
2. **Statistics.** We use Boltzmann statistics. The canonical partition function is $Q_N=\mathrm{Tr}\,e^{-\beta H}/N!$, with $\beta=1/k_BT$ and the trace taken over unsymmetrised states. Exchange is thus excluded from the model.
3. **Potential.** In the derivation, $u$ is a smooth, bounded function of the separation vector with bounded derivatives. At large $r$ it and its derivatives fall off at least as fast as $r^{-3-\delta}$, with some $\delta>0$.
4. **Expansion.** Orders in $\hbar$ refer to the limit $\hbar\to0$ at fixed $\beta$, $m$ and $u$. For a potential whose repulsive core diverges as an inverse power of $r$, we assume that the expansion obtained under premise 3 holds term by term. Its quantum terms remain finite, because each carries the factor $e^{-\beta u}$, which vanishes at the origin faster than any power of $r$.

The thermal wavelength for a mass $M$ is $\Lambda_M=(2\pi\hbar^2\beta/M)^{1/2}$. With the pressure $P$ and the number density $\rho=N/V$, the second virial coefficient is defined by

$$\beta P=\rho+B_2\rho^2+\dots$$

It is a volume per molecule, and the molar coefficient is $N_AB_2$. A prime on $u$ denotes $d/dr$. Greek subscripts label particles, and $i,j,i',j'$ label Cartesian components, which are summed when repeated. We write $u_{ij}=\partial_i\partial_ju$.

## Step 1. Reduce the virial coefficient to the relative motion of a pair

At fugacity $z$ the grand partition function is $\Xi=1+zQ_1+z^2Q_2+\dots$. From $\beta PV=\ln\Xi$ and $\rho V=z\,\partial\ln\Xi/\partial z$ we have, through second order in $z$,

$$\beta PV=zQ_1+z^2\left(Q_2-\tfrac12Q_1^2\right),\qquad \rho V=zQ_1+2z^2\left(Q_2-\tfrac12Q_1^2\right).$$

Subtract the second relation from the first. The difference is of order $z^2$, so the leading value $z=\rho V/Q_1$ can be inserted in it, which gives

$$B_2=-V\left(\frac{Q_2}{Q_1^2}-\frac12\right).\tag{1}$$

For one particle, $Q_1=V/\Lambda_m^3$. For two particles, the Hamiltonian separates into free motion of the centre of mass, with mass $2m$, and relative motion with the reduced mass $\mu=m/2$:

$$Q_2=\frac12\,\frac{V}{\Lambda_{2m}^3}\,Z_{\rm rel},\qquad Z_{\rm rel}=\mathrm{Tr}\,\exp\left[-\beta\left(\frac{\mathbf p^2}{2\mu}+u\right)\right].$$

Since $2m\cdot\mu=m^2$, the thermal wavelengths obey $\Lambda_{2m}\Lambda_\mu=\Lambda_m^2$. Equation (1) becomes

$$B_2=-\tfrac12\left(\Lambda_\mu^3Z_{\rm rel}-V\right).\tag{2}$$

The problem is now that of a single particle of mass $\mu$ in the potential $u$.

## Step 2. Split each path into a centroid and a fluctuation

Feynman's path-integral formula writes the trace as an integral over closed paths in imaginary time. We measure that time in units of $\beta\hbar$, so a path is a function $\mathbf x(s)$ on $0\le s\le1$ with $\mathbf x(1)=\mathbf x(0)$:

$$Z_{\rm rel}=\oint\mathcal D\mathbf x\,\exp\left\{-\int_0^1\left[\frac{\mu}{2\beta\hbar^2}\left|\frac{d\mathbf x}{ds}\right|^2+\beta u(\mathbf x(s))\right]ds\right\}.$$

A closed path is periodic and has a Fourier series,

$$\mathbf x(s)=\mathbf r+\mathbf y(s),\qquad \mathbf y(s)=\sum_{n=1}^\infty\left(\mathbf c_n\cos2\pi ns+\mathbf d_n\sin2\pi ns\right).$$

The constant term $\mathbf r$ is the mean position of the path, called its **centroid**. Each sine and cosine integrates to zero over the period, so every path satisfies

$$\int_0^1\mathbf y(s)\,ds=0.\tag{3}$$

By the orthogonality of the sines and cosines, the kinetic part of the exponent is a sum of squares that does not contain $\mathbf r$:

$$\frac{\mu}{2\beta\hbar^2}\int_0^1\left|\frac{d\mathbf x}{ds}\right|^2ds=\sum_{n=1}^\infty\frac{|\mathbf c_n|^2+|\mathbf d_n|^2}{2\gamma_n},\qquad \gamma_n=\frac{\beta\hbar^2}{2\pi^2\mu n^2}.$$

Under this weight the Cartesian components of all $\mathbf c_n$ and $\mathbf d_n$ are independent Gaussian variables with mean zero and variance $\gamma_n$. We denote the normalised average over them by $\langle\cdots\rangle$. The fluctuation $\mathbf y(s)$ is linear in these variables, so it is Gaussian too, with covariance

$$\langle y_i(s)\,y_j(s')\rangle=\delta_{ij}\,C(s-s'),\qquad C(s)=\sum_{n=1}^\infty\gamma_n\cos2\pi ns.$$

Setting $s=s'$ and using $\sum n^{-2}=\pi^2/6$ gives the variance of one Cartesian component about the centroid:

$$a^2\equiv C(0)=\frac{\beta\hbar^2}{12\mu}=\frac{\beta\hbar^2}{6m}.\tag{4}$$

It follows that $\gamma_n=6a^2/(\pi^2n^2)$. The fluctuation is therefore $a$ times a random path whose distribution contains no parameter, and an expansion in $\hbar$ is an expansion in the length $a$.

The change from the path to its Fourier coefficients is linear, so its Jacobian is a constant. The free particle, for which $Z_{\rm rel}=V/\Lambda_\mu^3$, fixes the overall normalisation. Hence

$$Z_{\rm rel}=\frac1{\Lambda_\mu^3}\int e^{-\beta w(r)}\,d^3r,\qquad e^{-\beta w(r)}\equiv\left\langle e^{-\beta\bar u}\right\rangle,\qquad \bar u\equiv\int_0^1u(\mathbf r+\mathbf y(s))\,ds.\tag{5}$$

The centroid potential $w$ is central, because $u$ is central and the distribution of $\mathbf y$ is isotropic. Inserting (5) into (2) gives

$$B_2=-2\pi\int_0^\infty\left(e^{-\beta w(r)}-1\right)r^2\,dr.\tag{6}$$

No expansion has been made so far. For $a=0$ we have $w=u$, and (6) is the classical formula.

## Step 3. Smear the potential with a Gaussian

The Feynman–Hibbs approximation moves the average in (5) into the exponent, replacing $w$ by $\langle\bar u\rangle$. At every $s$ the vector $\mathbf y(s)$ has the same Gaussian distribution, so the integral over $s$ drops out:

$$u_G(r)\equiv\langle\bar u\rangle=\frac1{(2\pi a^2)^{3/2}}\int e^{-y^2/2a^2}\,u(\mathbf r+\mathbf y)\,d^3y.\tag{7}$$

The exponential is convex, and Jensen's inequality gives $\langle e^{-\beta\bar u}\rangle\ge e^{-\beta\langle\bar u\rangle}$. Thus $w\le u_G$, and using $u_G$ in (6) gives an upper bound on $B_2$.

To obtain a local expression, expand $u(\mathbf r+\mathbf y)$ in powers of $\mathbf y$. The odd moments of the Gaussian vanish, and the first two even ones are

$$\langle y_iy_j\rangle=a^2\delta_{ij},\qquad \langle y_iy_jy_{i'}y_{j'}\rangle=a^4\left(\delta_{ij}\delta_{i'j'}+\delta_{ii'}\delta_{jj'}+\delta_{ij'}\delta_{ji'}\right).$$

The second-order Taylor term has the prefactor $1/2!$ and contracts to a Laplacian. The fourth-order term has the prefactor $1/4!$, and each of its three pairings contracts to $\nabla^4u\equiv\nabla^2\nabla^2u$. Therefore

$$u_G=u+\frac{a^2}{2}\nabla^2u+\frac{a^4}{8}\nabla^4u+O(a^6).\tag{8}$$

For a central function, $\partial_iu=u'\hat r_i$ with $\hat r_i=r_i/r$. A second differentiation gives

$$u_{ij}=u''\,\hat r_i\hat r_j+\frac{u'}{r}\left(\delta_{ij}-\hat r_i\hat r_j\right).$$

This matrix has the eigenvalue $u''$ along $\mathbf r$ and the eigenvalue $u'/r$ in each of the two transverse directions. Its trace and the trace of its square are

$$\nabla^2u=u''+\frac{2u'}{r},\qquad u_{ij}u_{ij}=u''^2+\frac{2u'^2}{r^2}.\tag{9}$$

Keeping the first two terms of (8), with $a^2$ from (4), defines the **Feynman–Hibbs effective potential**:

$$\boxed{u_{\rm FH}(r)=u(r)+\frac{\hbar^2\beta}{24\mu}\left[u''(r)+\frac{2u'(r)}{r}\right],\qquad \mu=\frac m2.}\tag{10}$$

In terms of the particle mass the prefactor is $\hbar^2\beta/(12m)$. The effective potential depends on temperature and mass, although $u$ does not.

## Step 4. Show that nothing is lost at order $\hbar^2$

Two operations led from $w$ to $u_{\rm FH}$: moving the average into the exponent, and truncating (8). The truncation drops terms of order $a^4$. To find the effect of the first operation, write the logarithm of the average in (5) as a series in the cumulants $\kappa_k$ of $\bar u$:

$$w=\kappa_1-\frac\beta2\kappa_2+\frac{\beta^2}{6}\kappa_3-\dots,\qquad \kappa_1=u_G,\qquad \kappa_2=\langle\bar u^2\rangle-\langle\bar u\rangle^2.$$

For a single path, the Taylor expansion about the centroid reads

$$\bar u=u(r)+\partial_iu\int_0^1y_i\,ds+\frac12u_{ij}\int_0^1y_iy_j\,ds+O(a^3).$$

The linear term vanishes by (3), for each path and before any averaging. The random part of $\bar u$ therefore starts at order $a^2$, and $\kappa_k$ is of order $a^{2k}$ for $k\ge2$. Odd powers of $a$ are absent from all cumulants, because $\mathbf y$ and $-\mathbf y$ have the same weight. So $w-u_G$ begins at order $a^4$.

The coefficient of that order follows from Wick's theorem for Gaussian variables. In the variance, the pairing of two factors at the same time cancels against $\langle\bar u\rangle^2$, and the two pairings that connect different times remain:

$$\kappa_2=\frac14u_{ij}u_{i'j'}\left(\delta_{ii'}\delta_{jj'}+\delta_{ij'}\delta_{ji'}\right)\int_0^1\!\!\int_0^1C(s-s')^2\,ds\,ds'+O(a^6).$$

By orthogonality and $\sum n^{-4}=\pi^4/90$, the double integral equals $\frac12\sum\gamma_n^2=a^4/5$. Hence $\kappa_2=a^4u_{ij}u_{ij}/10+O(a^6)$. Together with (8) this gives

$$w=u_{\rm FH}+a^4\left[\frac18\nabla^4u-\frac{\beta}{20}u_{ij}u_{ij}\right]+O(a^6).\tag{11}$$

Since $a^2\propto\hbar^2$, the Feynman–Hibbs potential agrees with the centroid potential through order $\hbar^2$.

## Step 5. Expand the second virial coefficient

Write $B_2=B_2^{(0)}+B_2^{(1)}+B_2^{(2)}+O(\hbar^6)$, where $B_2^{(k)}$ is proportional to $\hbar^{2k}$. From (10) and (11),

$$e^{-\beta w}=e^{-\beta u}\left[1-\frac{\beta a^2}{2}\nabla^2u+O(a^4)\right].$$

Inserting this into (6) gives the classical coefficient and its first correction:

$$B_2^{(0)}=-2\pi\int_0^\infty\left(e^{-\beta u}-1\right)r^2\,dr,\qquad B_2^{(1)}=\pi\beta a^2\int_0^\infty e^{-\beta u}\,\nabla^2u\;r^2\,dr.\tag{12}$$

By (9), $r^2\nabla^2u=(r^2u')'$, so the second integral can be done by parts:

$$\int_0^\infty e^{-\beta u}\,(r^2u')'\,dr=\Big[r^2u'e^{-\beta u}\Big]_0^\infty+\beta\int_0^\infty u'^2e^{-\beta u}\,r^2\,dr.$$

The boundary term vanishes at infinity by premise 3. At the origin it vanishes through the factor $r^2$ for a smooth potential, and through the factor $e^{-\beta u}$ for an inverse-power core. With $a^2=\beta\hbar^2/(6m)$ we arrive at

$$\boxed{B_2=B_2^{(0)}+\frac{\pi\hbar^2\beta^3}{6m}\int_0^\infty u'(r)^2\,e^{-\beta u(r)}\,r^2\,dr+O(\hbar^4).}\tag{13}$$

The integrand is nowhere negative, so the leading quantum correction raises $B_2$ for any nonconstant potential covered by the premises. At fixed $u$ and $T$ it is inversely proportional to the mass.

Carrying the expansion of $e^{-\beta w}$ one order further, with (11), gives the next term:

$$B_2^{(2)}=-2\pi a^4\int_0^\infty e^{-\beta u}\left[\frac{\beta^2}{8}(\nabla^2u)^2-\frac\beta8\nabla^4u+\frac{\beta^2}{20}u_{ij}u_{ij}\right]r^2\,dr.\tag{14}$$

One can also put $u_{\rm FH}$ into the classical formula without expanding the exponential:

$$B_2^{\rm FH}=-2\pi\int_0^\infty\left(e^{-\beta u_{\rm FH}}-1\right)r^2\,dr.\tag{15}$$

This agrees with (13) through order $\hbar^2$. At order $\hbar^4$ it contains the first term in the bracket of (14) and lacks the other two.

## Step 6. Extend the result to the free energy at any density

Steps 2 to 4 used central symmetry to simplify the derivatives, but the expansion itself applies to a smooth function of any number of coordinates. For $N$ particles, each one has its own centroid and its own independent fluctuation, with variance $\beta\hbar^2/(12m)$ per component. Repeating the argument in $3N$ dimensions gives

$$Q_N=\frac1{N!\,\Lambda_m^{3N}}\int e^{-\beta W}\,d^{3N}r,\qquad W=U+\frac{\beta\hbar^2}{24m}\sum_\alpha\nabla_\alpha^2U+O(\hbar^4).$$

A pair term $u(r_{\alpha\nu})$ is acted on by the Laplacians of both of its particles, and each gives $\nabla^2u$. Therefore

$$W=\sum_{\alpha<\nu}\left[u(r_{\alpha\nu})+\frac{\beta\hbar^2}{12m}\nabla^2u(r_{\alpha\nu})\right]+O(\hbar^4)=\sum_{\alpha<\nu}u_{\rm FH}(r_{\alpha\nu})+O(\hbar^4).$$

Through order $\hbar^2$ the quantum fluid thus has the partition function of a classical fluid with the pair potential (10), and no three-body term arises at this order. The reduced mass appears because the variances of two independent fluctuations add in their difference: $2\cdot\beta\hbar^2/(12m)=a^2$.

Now expand $F=-k_BT\ln Q_N$ to first order in $W-U$. Let $F_{\rm cl}$ be the classical free energy and $\langle\cdots\rangle_{\rm cl}$ the configurational average with weight $e^{-\beta U}$. Then

$$F-F_{\rm cl}=\frac{\beta\hbar^2}{24m}\sum_\alpha\left\langle\nabla_\alpha^2U\right\rangle_{\rm cl}+O(\hbar^4)=\frac{\beta^2\hbar^2}{24m}\sum_\alpha\left\langle|\nabla_\alpha U|^2\right\rangle_{\rm cl}+O(\hbar^4).\tag{16}$$

The second form follows by integration by parts, which leaves no surface term in a periodic box. It is the Wigner–Kirkwood correction, proportional to the mean square force on a particle.

In a homogeneous, isotropic fluid with classical radial distribution function $g(r)$, the average of a sum over pairs of a function $f$ is $\frac12N\rho\int g\,f\,d^3r$. The first form of (16) then becomes

$$\frac{\beta(F-F_{\rm cl})}{N}=\pi\beta a^2\rho\int_0^\infty g(r)\,\nabla^2u\;r^2\,dr+O(\hbar^4).\tag{17}$$

As $\rho\to0$, $g\to e^{-\beta u}$, and by (12) the right-hand side tends to $\rho B_2^{(1)}$. The relation $P=\rho^2\,\partial(F/N)/\partial\rho$ turns this into a correction $B_2^{(1)}\rho^2$ to $\beta P$, in agreement with (13).

## Step 7. Check the coefficients on the harmonic oscillator

The potential $u=\frac12\mu\omega^2r^2$ does not decay and has no virial coefficient. Its $Z_{\rm rel}$ is finite, however, and its Taylor series terminates, so (5) and (11) can be compared with a sum over energy levels. Here $\nabla^2u=3\mu\omega^2$, $\nabla^4u=0$ and $u_{ij}u_{ij}=3\mu^2\omega^4$. With $t=\beta\hbar\omega$, equation (11) gives

$$\beta w=\beta u+\frac{t^2}{8}-\frac{t^4}{960}+O(t^6).$$

The Gaussian integral $\Lambda_\mu^{-3}\int e^{-\beta u}d^3r$ equals $t^{-3}$, so (5) predicts

$$-\ln Z_{\rm rel}=3\ln t+\frac{t^2}{8}-\frac{t^4}{960}+O(t^6).$$

Summing the geometric series over the levels $(n+\frac12)\hbar\omega$ in each of three directions gives $Z_{\rm rel}=[2\sinh(t/2)]^{-3}$. The expansion of $3\ln[2\sinh(t/2)]$ has the same three terms. The $t^2$ term is the Feynman–Hibbs correction, and the $t^4$ term comes from the variance $\kappa_2$.

## Numerical illustration: a model of N$_2$ at 100 K

We represent each molecule by a structureless particle of mass 28 amu with the Lennard-Jones potential

$$u(r)=\varepsilon\,v(\xi),\qquad v(\xi)=4\left(\xi^{-12}-\xi^{-6}\right),\qquad \xi=r/\sigma.$$

The assumed parameters are $\varepsilon/k_B$ = 95 K and $\sigma$ = 0.37 nm. The model has no orientational or vibrational degrees of freedom, and the numbers below are results for this model.

The core $r^{-12}$ is not integrable at the origin, so the Gaussian average (7) diverges for this potential. We use the local expressions under premise 4. From $\nabla^2r^{-n}=n(n-1)r^{-n-2}$, equation (10) becomes

$$u_{\rm FH}=\varepsilon\left[v(\xi)+\frac{2a^2}{\sigma^2}\left(132\,\xi^{-14}-30\,\xi^{-8}\right)\right].$$

The added term is repulsive as $r\to0$, so the integral (15) converges.

At 100 K the reduced well depth is $b=\beta\varepsilon$ = 0.950. Equation (4) gives a smearing length $a$ = 0.00537 nm, so that $a^2/\sigma^2$ = 2.11 × 10⁻⁴. At the minimum of $u$, $r_0=2^{1/6}\sigma$, we have $u'=0$ and $u''=72\varepsilon/r_0^2$. To order $\hbar^2$ the bottom of the well is therefore raised by $36\,\varepsilon a^2/r_0^2$, which is $k_B$ times 0.573 K.

In reduced variables, (12), (13) and (14) read

$$B_2^{(0)}=-2\pi\sigma^3I_0,\qquad B_2^{(1)}=\frac{\pi\hbar^2\beta^3\varepsilon^2\sigma}{6m}\,I_1,\qquad B_2^{(2)}=-\frac{2\pi a^4}{\sigma}\,I_2,$$

where, with all derivatives taken with respect to $\xi$,

$$I_0=\int_0^\infty\left(e^{-bv}-1\right)\xi^2\,d\xi,\qquad I_1=\int_0^\infty v'^2e^{-bv}\,\xi^2\,d\xi,$$

$$I_2=\int_0^\infty e^{-bv}\left[\frac{b^2}{8}(\nabla^2v)^2-\frac b8\nabla^4v+\frac{b^2}{20}\left(v''^2+\frac{2v'^2}{\xi^2}\right)\right]\xi^2\,d\xi.$$

Numerical integration, with the Boltzmann factor set to zero in the core below $\xi$ = 0.7, gives $I_0$ = 0.7733, $I_1$ = 67.84 and $I_2$ = 1397. Multiplying the coefficients by $N_A$ gives the molar values.

| Quantity | Equation | Value (cm³/mol) |
|---|---|---|
| Classical coefficient $B_2^{(0)}$ | (12) | -148.218 |
| Order $\hbar^2$ correction $B_2^{(1)}$ | (13) | 1.237 |
| Sum $B_2^{(0)}+B_2^{(1)}$ | (13) | -146.980 |
| Unexpanded Feynman–Hibbs value $B_2^{\rm FH}$ | (15) | -146.999 |
| Order $\hbar^4$ correction $B_2^{(2)}$ | (14) | -0.012 |

The classical coefficient is negative, and the order $\hbar^2$ correction reduces its magnitude by 0.83 %. The magnitude of the order $\hbar^4$ term is 0.96 % of that correction. The unexpanded value (15) differs from the sum in (13) by 0.018 cm³/mol, a difference that starts at order $\hbar^4$ by Step 5. Through order $\hbar^2$, the second virial coefficient of the model at 100 K is $N_AB_2$ = -147.0 cm³/mol.